# Intrinsic Voltage Gain of a Subthreshold Transistor with Constant Drain Coupling: verification in Python

```python
"""Result under test: if the saturated subthreshold current is I = F(VG + s*VD)
with constant s, then the intrinsic gain gm/gds equals 1/s (12.5 for s = 0.080).
VG, VD: gate and drain voltage relative to source and body (V); s: drain coupling
(V/V); n: subthreshold slope factor; phit = kT/q (V); gm, gds: derivatives of the
current with respect to VG and VD. Extra drain conductance lowers the gain.
A separate quasi-two-dimensional barrier model compares the local gds/gm with its
average from 0.05 to 1.00 V. The two differ because the barrier coupling varies with
VD and because the current is not saturated at the low end of that range.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
s, n, T = 0.080, 1.4, 300.0
phit = kB * T / q
L, W = 30e-9, 1000e-9
VT0, VG0, VD0, VDD = 0.35, 0.20, 0.60, 1.0
I_thr = 100e-9 * W / L


def derivative(f, x, step=1e-5):
    return (f(x + step) - f(x - step)) / (2 * step)


def conductances(current, vg, vd, step=1e-5):
    gm = derivative(lambda v: current(v, vd), vg, step)
    gds = derivative(lambda v: current(vg, v), vd, step)
    return gm, gds


def full_current(vg, vd, pt=phit):
    """Exponential subthreshold law including the diffusion factor."""
    return I_thr * np.exp((vg + s * vd - VT0) / (n * pt)) * -np.expm1(-vd / pt)


# Gain is independent of the shape of F: exponential, moderate inversion, arbitrary
shapes = [
    lambda u: np.exp((u - VT0) / (n * phit)),
    lambda u: np.log1p(np.exp((u - VT0) / (2 * n * phit))) ** 2,
    lambda u: u ** 3 + np.sinh(4 * u),
]
for F in shapes:
    for vg, vd in [(0.1, 0.4), (0.2, 0.6), (0.3, 1.0)]:
        a, b = conductances(lambda g, d: F(g + s * d), vg, vd)
        assert abs(a / b * s - 1) < 1e-6


# Finite drain voltage: closed form against differentiated current
def gain_formula(vd, pt=phit):
    return 1 / (s + n / np.expm1(vd / pt))


for temp in (250.0, 300.0, 400.0):
    pt = kB * temp / q
    for vd in (0.05, 0.1, 0.2, 0.6):
        a, b = conductances(lambda g, d: full_current(g, d, pt), VG0, vd)
        assert abs(a / b / gain_formula(vd, pt) - 1) < 1e-6
        assert a / b < 1 / s * (1 + 1e-6)

I0 = full_current(VG0, VD0)
gm, gds = conductances(full_current, VG0, VD0)
gain = gm / gds
assert abs(gain - 12.5) < 1e-4
vd_1pct = brentq(lambda v: gain_formula(v) * s - 0.99, 0.05, 0.6)

# Ideal current-source load: solve the drain voltage after a finite gate step
gate_step = -0.010
vd_new = brentq(lambda v: np.log(full_current(VG0 + gate_step, v) / I0),
                0.3, 1.2, xtol=1e-13)
drain_step = vd_new - VD0
assert abs(drain_step + gate_step / s) < 1e-6

# Resistor load: slope of the solved transfer curve
R = (VDD - VD0) / I0


def resistor_output(vg):
    return brentq(lambda v: (VDD - v) / R - full_current(vg, v),
                  0.2, VDD, xtol=1e-14)


gain_R = -derivative(resistor_output, VG0, 1e-4)
gain_R_formula = (1 / s) / (1 + 1 / (gds * R))
assert abs(gain_R / gain_R_formula - 1) < 1e-4

# Barrier model: diffusion over a barrier softened by source and drain.
# hL is the long-channel barrier (V); the gate lowers it by dVG/n.
N_source, layer, mobility = 1e26, 2e-9, 0.020
nodes, weights = np.polynomial.legendre.leggauss(160)
x = 0.5 * L * (nodes + 1)
wx = 0.5 * L * weights


def barrier(hL, vd, ell):
    return hL - (hL * np.sinh((L - x) / ell)
                 + (hL + vd) * np.sinh(x / ell)) / np.sinh(L / ell)


def barrier_current(hL, vd, ell):
    integral = np.sum(wx * np.exp(barrier(hL, vd, ell) / phit))
    return (q * W * layer * mobility * phit * N_source
            * -np.expm1(-vd / phit) / integral)


def hL_at_I0(vd, ell):
    return brentq(lambda h: np.log(barrier_current(h, vd, ell) / I0),
                  0.0, 1.2, xtol=1e-14)


vd_lo, vd_hi = 0.05, 1.0


def average_coupling(ell):
    return n * (hL_at_I0(vd_hi, ell) - hL_at_I0(vd_lo, ell)) / (vd_hi - vd_lo)


ell = brentq(lambda e: average_coupling(e) - s, 3e-9, 9e-9, xtol=1e-16)


def local_coupling(vd):
    h = hL_at_I0(vd, ell)
    a, b = conductances(lambda g, d: barrier_current(h - g / n, d, ell),
                        0.0, vd, 1e-4)
    return b / a


for vd in (0.3, 0.6, 1.0):
    slope = n * derivative(lambda v: hL_at_I0(v, ell), vd, 1e-4)
    assert abs(slope / local_coupling(vd) - 1) < 1e-4
gn, gw = np.polynomial.legendre.leggauss(24)
vd_nodes = 0.5 * (vd_hi - vd_lo) * gn + 0.5 * (vd_hi + vd_lo)
mean_local = 0.5 * sum(w * local_coupling(v) for w, v in zip(gw, vd_nodes))
assert abs(mean_local / s - 1) < 1e-4
local_gain = {vd: 1 / local_coupling(vd) for vd in (0.3, 0.6, 1.0)}
assert local_gain[0.3] < local_gain[0.6] < local_gain[1.0]
assert local_gain[1.0] > 1 / s
h_top = np.max(barrier(hL_at_I0(VD0, ell), VD0, ell))

# Drain-body tunnelling from the peak junction field, using a direct-gap formula.
# Silicon's gap is indirect, and the current could be several hundred times larger;
# the estimate serves only to show that tunnelling is negligible beside gds.
gap, Vbi, N_body, eps_r, mass, depth = 1.12, 1.05, 3e24, 11.7, 0.2 * m0, 30e-9


def peak_field(vd):
    return np.sqrt(2 * q * N_body * (Vbi + vd) / (eps_r * const.epsilon_0))


def tunnel_current(vd):
    E, Eg = peak_field(vd), gap * q
    root = np.sqrt(2 * mass)
    J = root * q ** 3 * E * vd / (4 * np.pi ** 3 * hbar ** 2 * np.sqrt(Eg))
    return W * depth * J * np.exp(-4 * root * Eg ** 1.5 / (3 * q * hbar * E))


g_tunnel = derivative(tunnel_current, VD0, 1e-4)
assert g_tunnel < 1e-3 * gds
assert h_top + VD0 < gap

print(f"drain coupling s = {1e3*s:.1f} mV/V")
print(f"temperature = {T:.0f} K, thermal voltage = {1e3*phit:.2f} mV")
print(f"slope factor n = {n:.2f}, swing = {1e3*n*phit*np.log(10):.1f} mV/decade")
print(f"channel length = {L*1e9:.0f} nm, width = {W*1e9:.0f} nm")
print(f"zero-drain threshold = {VT0:.2f} V at {I_thr*1e6:.3f} uA")
print(f"gate voltage = {VG0:.2f} V, drain voltage = {VD0:.2f} V")
print(f"effective gate voltage u = {VG0+s*VD0:.3f} V")
print(f"drain current = {I0*1e6:.4f} uA")
print(f"gm = {gm*1e6:.3f} uS, gds = {gds*1e6:.4f} uS")
print(f"intrinsic gain gm/gds = {gain:.4f} (dimensionless)")
print(f"gate step = {1e3*gate_step:.1f} mV, drain step = {1e3*drain_step:.2f} mV")
print(f"supply = {VDD:.2f} V, load resistor = {R/1e6:.3f} Mohm")
print(f"gds*R = {gds*R:.4f}, gain with resistor = {gain_R:.3f}")
for vd in (0.05, 0.1, 0.2):
    print(f"gain at drain voltage {vd:.2f} V = {gain_formula(vd):.3f}")
print(f"drain voltage for 1% gain loss = {1e3*vd_1pct:.1f} mV")
print(f"diffusion term n/(exp(VD/phit)-1) at bias = {n/np.expm1(VD0/phit):.2e}")
print("Barrier model with drain-dependent coupling, same current:")
print(f"source density = {N_source*1e-6:.1e} cm^-3, layer = {layer*1e9:.1f} nm")
print(f"mobility = {mobility*1e4:.0f} cm2/Vs")
print(f"coupling averaged {vd_lo:.2f} to {vd_hi:.2f} V = "
      f"{1e3*average_coupling(ell):.2f} mV/V")
print(f"mean of local gds/gm by quadrature = {1e3*mean_local:.2f} mV/V")
print(f"fitted decay length = {ell*1e9:.2f} nm")
for vd, value in local_gain.items():
    print(f"drain {vd:.1f} V: local coupling = {1e3/value:.1f} mV/V, "
          f"local gain = {value:.2f}")
print(f"barrier height at bias = {h_top:.3f} eV = {h_top/phit:.1f} kT")
print(f"barrier plus drain drop = {h_top+VD0:.3f} eV, gap = {gap:.2f} eV")
print(f"body doping = {N_body*1e-6:.1e} cm^-3, built-in voltage = {Vbi:.2f} V")
print(f"tunnelling mass = {mass/m0:.2f} m0, junction depth = {depth*1e9:.0f} nm")
print(f"peak drain-body field = {peak_field(VD0)*1e-8:.2f} MV/cm")
print(f"direct-gap tunnelling current = {tunnel_current(VD0):.1e} A")
print(f"direct-gap tunnelling conductance / gds = {g_tunnel/gds:.1e}")
print("all good")
```

Printed output:

```
drain coupling s = 80.0 mV/V
temperature = 300 K, thermal voltage = 25.85 mV
slope factor n = 1.40, swing = 83.3 mV/decade
channel length = 30 nm, width = 1000 nm
zero-drain threshold = 0.35 V at 3.333 uA
gate voltage = 0.20 V, drain voltage = 0.60 V
effective gate voltage u = 0.248 V
drain current = 0.1990 uA
gm = 5.499 uS, gds = 0.4399 uS
intrinsic gain gm/gds = 12.5000 (dimensionless)
gate step = -10.0 mV, drain step = 125.00 mV
supply = 1.00 V, load resistor = 2.010 Mohm
gds*R = 0.8842, gain with resistor = 5.866
gain at drain voltage 0.05 V = 3.159
gain at drain voltage 0.10 V = 9.101
gain at drain voltage 0.20 V = 12.405
drain voltage for 1% gain loss = 192.8 mV
diffusion term n/(exp(VD/phit)-1) at bias = 1.17e-10
Barrier model with drain-dependent coupling, same current:
source density = 1.0e+20 cm^-3, layer = 2.0 nm
mobility = 200 cm2/Vs
coupling averaged 0.05 to 1.00 V = 80.00 mV/V
mean of local gds/gm by quadrature = 80.00 mV/V
fitted decay length = 5.25 nm
drain 0.3 V: local coupling = 81.9 mV/V, local gain = 12.22
drain 0.6 V: local coupling = 65.1 mV/V, local gain = 15.36
drain 1.0 V: local coupling = 53.9 mV/V, local gain = 18.55
barrier height at bias = 0.238 eV = 9.2 kT
barrier plus drain drop = 0.838 eV, gap = 1.12 eV
body doping = 3.0e+18 cm^-3, built-in voltage = 1.05 V
tunnelling mass = 0.20 m0, junction depth = 30 nm
peak drain-body field = 1.24 MV/cm
direct-gap tunnelling current = 1.9e-15 A
direct-gap tunnelling conductance / gds = 4.6e-08
all good
```
